# Grating Period and Lifetime of Metal Emitters under Surface Diffusion: a program that tests the result

```python
"""
Result under test: a shallow sinusoidal surface flattened by isotropic surface
diffusion has lifetime tau = 1/(B k^4), so half the period gives tau/16.
k = 2 pi/period; B = D_s gamma Omega^2 nu/(k_B T).
D_s: surface mass-transport diffusivity; gamma: surface energy;
Omega: atomic volume; nu: mobile-site density; T: temperature.
Lifetime is the time for the amplitude to fall to 1/e unless stated otherwise.
Material inputs are rough typical values for nickel, not precise data.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh, solve_banded
from scipy.special import gamma as gamma_function

nm = 1e-9
temperature = 1200.0
thermal_energy = const.k * temperature
surface_energy = 2.0
surface_diffusivity = 1e-10
bulk_diffusivity = 1e-16
vapour_pressure = 2e-6
molar_mass = 0.0587
density = 8900.0
activation_energy_eV = 1.0
anisotropy = 0.01
groove_slope = 0.2
atomic_mass = molar_mass / const.N_A
atomic_volume = atomic_mass / density
site_density = atomic_volume ** (-2 / 3)
B = (surface_diffusivity * surface_energy * atomic_volume**2
     * site_density / thermal_energy)
B_nm = B / nm**4
periods = np.array([2000.0, 1000.0])
amplitude = 20.0
k_nm = 2 * np.pi / periods
k_SI = k_nm / nm
tau = 1 / (B_nm * k_nm**4)


def hopping_model(period, height, n):
    """Return decay rate, peak volume flux and potential amplitude in SI."""
    dx = period / n
    wave = np.cos(2 * np.pi * np.arange(n) / n)
    h = height * wave
    shift = 0.1 * height

    def adjacent_length(change):
        moved = h + change
        return (np.hypot(dx, np.roll(h, -1) - moved)
                + np.hypot(dx, moved - np.roll(h, 1)))

    energy_slope = surface_energy * (
        adjacent_length(shift) - adjacent_length(-shift)) / (2 * shift)
    potential = atomic_volume * energy_slope / dx
    difference = np.roll(potential, -1) - potential
    net_hops = site_density * surface_diffusivity / dx * (
        np.exp(-difference / (2 * thermal_energy))
        - np.exp(difference / (2 * thermal_energy)))
    volume_flux = atomic_volume * net_hops
    velocity = -(volume_flux - np.roll(volume_flux, 1)) / dx
    rate = -2 * np.mean(velocity * wave) / height
    return rate, np.max(np.abs(volume_flux)), 2 * np.mean(potential * wave)


def simulated_lifetime(period, start, finish, n):
    """Integrate the full-slope equation; lengths in nm, time in s."""
    wave_numbers = 2 * np.pi * np.fft.fftfreq(n, d=period / n)
    derivative = np.fft.ifft(
        1j * wave_numbers[:, None] * np.fft.fft(np.eye(n), axis=0),
        axis=0).real
    wave = np.cos(2 * np.pi * np.arange(n) / n)

    def velocity(time, h):
        slope = derivative @ h
        stretch = np.sqrt(1 + slope**2)
        curvature = derivative @ (slope / stretch)
        return -B_nm * (derivative @ ((derivative @ curvature) / stretch))

    def reached(time, h):
        return 2 * np.mean(h * wave) - finish

    reached.terminal = True
    reached.direction = -1
    solution = solve_ivp(velocity, (0, 1e5), start * wave, method="BDF",
                         events=reached, rtol=1e-8, atol=1e-8)
    assert solution.success and len(solution.t_events[0]) == 1
    return solution.t_events[0][0]


# Microscopic hops test the potential, flux, volume budget and decay rate.
test_height = 1 * nm
hop_results = np.array([
    hopping_model(periods[0] * nm, test_height, 66),
    hopping_model(periods[1] * nm, test_height, 90)])
hop_rate, hop_flux, hop_potential = hop_results.T
# The grids cause relative errors of order (2 pi/n)^2/6.
assert np.allclose(hop_rate * tau, 1, rtol=3e-3)
assert np.isclose(hop_rate[1] / hop_rate[0], 16, rtol=3e-3)
assert np.allclose(hop_flux, B * test_height * k_SI**3, rtol=3e-3)
assert np.allclose(hop_potential,
                   atomic_volume * surface_energy * test_height * k_SI**2,
                   rtol=3e-3)
hump_area = np.array([
    quad(lambda x, k=k: amplitude * np.cos(k * x),
         -np.pi / (2 * k), np.pi / (2 * k))[0] for k in k_nm])
assert np.allclose(hump_area, 2 * amplitude / k_nm, rtol=1e-10)
hop_flux_scaled = hop_flux * (amplitude * nm / test_height) / nm**2
assert np.allclose(hump_area / (2 * hop_flux_scaled), tau, rtol=3e-3)

# Time integration tests the shallow law and its first slope correction.
life = np.array([
    simulated_lifetime(periods[0], amplitude, amplitude / np.e, 33),
    simulated_lifetime(periods[1], amplitude, amplitude / np.e, 41)])
slope = amplitude * k_nm
correction = 3 / 8 * slope**2 * (1 - np.exp(-2))
# The omitted relative correction is of order slope squared.
assert np.all(np.abs((life / tau - 1) / correction - 1) < 10 * slope**2)
equal_amplitude_ratio = life[0] / life[1]

# Equal shapes obey the factor even when the shallow lifetime formula fails.
steep_life = np.array([
    simulated_lifetime(periods[0], 200.0, 200.0 / np.e, 41),
    simulated_lifetime(periods[1], 100.0, 100.0 / np.e, 33)])
steep_ratio = steep_life[0] / steep_life[1]
assert np.isclose(steep_ratio, 16, rtol=1e-4)
assert steep_life[0] / tau[0] > 1.05

# An absolute failure amplitude changes the ratio for equal starting shapes.
threshold = 5.0
threshold_life = np.array([
    simulated_lifetime(periods[0], amplitude, threshold, 33),
    simulated_lifetime(periods[1], amplitude / 2, threshold, 41)])
threshold_ratio = threshold_life[0] / threshold_life[1]
expected_threshold_ratio = (16 * np.log(amplitude / threshold)
                            / np.log(amplitude / 2 / threshold))
assert np.isclose(threshold_ratio, expected_threshold_ratio, rtol=3e-3)

# Evaporation-condensation: apply the vapour-flux law to hop-model potentials.
vapour_factor = vapour_pressure / np.sqrt(
    2 * np.pi * atomic_mass * thermal_energy)
phase_wave = np.cos(2 * np.pi * np.arange(64) / 64)
vapour_rate_numeric = np.array([
    2 * np.mean(atomic_volume * vapour_factor
                * np.expm1(mu * phase_wave / thermal_energy) * phase_wave)
    / test_height for mu in hop_potential])
vapour_rate = (vapour_factor * atomic_volume**2 * surface_energy
               / thermal_energy * k_SI**2)
assert np.allclose(vapour_rate_numeric, vapour_rate, rtol=3e-3)
assert np.isclose(vapour_rate_numeric[1] / vapour_rate_numeric[0], 4,
                  rtol=3e-3)


def potential_gradient(k):
    """Solve the depth equation for unit potential at the surface."""
    count = 4000
    depth = 4000 * nm
    dz = depth / (count + 1)
    bands = np.ones((3, count))
    bands[1] = -2 - (k * dz)**2
    right = np.zeros(count)
    right[0] = -1
    potential = solve_banded((1, 1), bands, right)
    return (3 - 4 * potential[0] + potential[1]) / (2 * dz)


# Bulk diffusion: the decaying potential supplies one additional power of k.
bulk_rate_numeric = np.array([
    bulk_diffusivity / thermal_energy * mu * potential_gradient(k)
    / test_height for mu, k in zip(hop_potential, k_SI)])
bulk_rate = (bulk_diffusivity * surface_energy * atomic_volume
             / thermal_energy * k_SI**3)
assert np.allclose(bulk_rate_numeric, bulk_rate, rtol=4e-3)
assert np.isclose(bulk_rate_numeric[1] / bulk_rate_numeric[0], 8, rtol=4e-3)

# A smooth fourfold surface energy tests the stiffness in the energy excess.
small_slope = 0.01
phase = 2 * np.pi * np.arange(256) / 256
local_slope = -small_slope * np.sin(phase)
angle = np.arctan(local_slope)
energy_excess = np.mean(
    (1 + anisotropy * np.cos(4 * angle)) * np.sqrt(1 + local_slope**2)
    - (1 + anisotropy))
stiffness_factor = 1 - 15 * anisotropy
assert np.isclose(energy_excess, stiffness_factor * small_slope**2 / 4,
                  rtol=1e-3)

# A half-line with a fixed root slope and zero flux tests groove depth.
cells = 600
cell_size = 15 / cells
laplacian = (np.diag(-2 * np.ones(cells))
             + np.diag(np.ones(cells - 1), 1)
             + np.diag(np.ones(cells - 1), -1))
laplacian[0, 0] = laplacian[-1, -1] = -1
laplacian /= cell_size**2
eigenvalues, modes = eigh(laplacian)
eigenvalues[-1] = -1e-12
mode_heights = (modes[0] / cell_size
                * -np.expm1(-eigenvalues**2) / eigenvalues)
numeric_depth = -(modes[0] @ mode_heights - cell_size / 2)
depth_factor = 2 * gamma_function(3 / 4) / np.pi
assert np.isclose(numeric_depth, depth_factor, rtol=5e-3)
groove_depth = depth_factor * groove_slope * (B_nm * tau) ** 0.25

# Sizes of neglected effects for the example.
total_rate = 1 / tau + bulk_rate + vapour_rate
hotter = temperature + 10
hot_rate_factor = (temperature / hotter) * np.exp(
    activation_energy_eV * const.e / const.k
    * (1 / temperature - 1 / hotter))
recession = atomic_volume * vapour_factor * tau[0] / nm
potential_amplitude = (atomic_volume * surface_energy * amplitude * nm
                       * k_SI**2)
peak_flux = B_nm * amplitude * k_nm**3
wien_wavelength = const.physical_constants[
    "Wien wavelength displacement law constant"][0] / temperature / nm

print("ROUGH NICKEL INPUTS")
print(f"Temperature: {temperature:.0f} K")
print(f"Surface energy: {surface_energy:.1f} J/m^2")
print(f"Surface diffusivity: {surface_diffusivity:.1e} m^2/s")
print(f"Bulk diffusivity: {bulk_diffusivity:.1e} m^2/s")
print(f"Vapour pressure: {vapour_pressure:.1e} Pa")
print(f"Molar mass: {molar_mass:.4f} kg/mol")
print(f"Density: {density:.0f} kg/m^3")
print(f"Atomic volume: {atomic_volume / nm**3:.5f} nm^3")
print(f"Site density: {site_density * nm**2:.2f} nm^-2")
print(f"Flattening coefficient B: {B_nm:.3e} nm^4/s")
print(f"Thermal peak wavelength: {wien_wavelength:.0f} nm")
print(f"Starting amplitude: {amplitude:.0f} nm")
for i, name in enumerate(("Coarse", "Fine")):
    print(f"{name} period: {periods[i]:.0f} nm")
    print(f"{name} starting slope ak: {slope[i]:.4f} (no unit)")
    print(f"{name} potential amplitude: "
          f"{potential_amplitude[i] / const.e * 1e6:.2f} micro-eV")
    print(f"{name} hump area: {hump_area[i]:.1f} nm^2")
    print(f"{name} peak edge flux: {peak_flux[i]:.2f} nm^2/s")
    print(f"{name} shallow lifetime: {tau[i]:.2f} s")
    print(f"{name} full-slope lifetime: {life[i]:.2f} s")
print(f"Shallow lifetime ratio: {tau[0] / tau[1]:.3f} (no unit)")
print(f"Hopping-model rate ratio: {hop_rate[1] / hop_rate[0]:.3f} (no unit)")
print(f"Equal-amplitude full ratio: {equal_amplitude_ratio:.3f} (no unit)")
print(f"Steep equal-shape ratio: {steep_ratio:.4f} (no unit)")
print(f"Steep lifetime/shallow value: {steep_life[0] / tau[0]:.3f} (no unit)")
print(f"Absolute failure amplitude: {threshold:.0f} nm")
print(f"Absolute-threshold ratio: {threshold_ratio:.2f} (no unit)")
print("NEGLECTED EFFECTS")
print(f"Coarse bulk/surface rate: {100 * bulk_rate[0] * tau[0]:.3f} %")
print(f"Coarse vapour/surface rate: {100 * vapour_rate[0] * tau[0]:.2e} %")
print(f"Ratio with all three paths: {total_rate[1] / total_rate[0]:.3f} (no unit)")
print(f"Vacuum recession in coarse lifetime: {recession:.3f} nm")
print(f"Fourfold energy anisotropy: {100 * anisotropy:.1f} %")
print(f"Anisotropic lifetime factor: {1 / stiffness_factor:.3f} (no unit)")
print(f"Rough activation energy: {activation_energy_eV:.1f} eV")
print(f"Rate factor if 10 K hotter: {hot_rate_factor:.3f} (no unit)")
print(f"Ratio if fine grating 10 K hotter: {16 * hot_rate_factor:.2f} (no unit)")
print(f"Rough groove root slope: {groove_slope:.1f} (no unit)")
print(f"Groove depth at coarse lifetime: {groove_depth[0]:.1f} nm")
print(f"Groove depth at fine lifetime: {groove_depth[1]:.1f} nm")
print("ALL CHECKS PASSED")
```

Printed output:

```
ROUGH NICKEL INPUTS
Temperature: 1200 K
Surface energy: 2.0 J/m^2
Surface diffusivity: 1.0e-10 m^2/s
Bulk diffusivity: 1.0e-16 m^2/s
Vapour pressure: 2.0e-06 Pa
Molar mass: 0.0587 kg/mol
Density: 8900 kg/m^3
Atomic volume: 0.01095 nm^3
Site density: 20.28 nm^-2
Flattening coefficient B: 2.936e+07 nm^4/s
Thermal peak wavelength: 2415 nm
Starting amplitude: 20 nm
Coarse period: 2000 nm
Coarse starting slope ak: 0.0628 (no unit)
Coarse potential amplitude: 26.99 micro-eV
Coarse hump area: 12732.4 nm^2
Coarse peak edge flux: 18.21 nm^2/s
Coarse shallow lifetime: 349.65 s
Coarse full-slope lifetime: 350.10 s
Fine period: 1000 nm
Fine starting slope ak: 0.1257 (no unit)
Fine potential amplitude: 107.95 micro-eV
Fine hump area: 6366.2 nm^2
Fine peak edge flux: 145.66 nm^2/s
Fine shallow lifetime: 21.85 s
Fine full-slope lifetime: 21.97 s
Shallow lifetime ratio: 16.000 (no unit)
Hopping-model rate ratio: 16.010 (no unit)
Equal-amplitude full ratio: 15.939 (no unit)
Steep equal-shape ratio: 16.0000 (no unit)
Steep lifetime/shallow value: 1.130 (no unit)
Absolute failure amplitude: 5 nm
Absolute-threshold ratio: 31.98 (no unit)
NEGLECTED EFFECTS
Coarse bulk/surface rate: 0.143 %
Coarse vapour/surface rate: 9.92e-05 %
Ratio with all three paths: 15.989 (no unit)
Vacuum recession in coarse lifetime: 0.076 nm
Fourfold energy anisotropy: 1.0 %
Anisotropic lifetime factor: 1.176 (no unit)
Rough activation energy: 1.0 eV
Rate factor if 10 K hotter: 1.074 (no unit)
Ratio if fine grating 10 K hotter: 17.19 (no unit)
Rough groove root slope: 0.2 (no unit)
Groove depth at coarse lifetime: 49.7 nm
Groove depth at fine lifetime: 24.8 nm
ALL CHECKS PASSED
```
